\section*{The void left by conformal filling of a bowed trench}

\paragraph{What is being filled.}
The trench is straight and infinitely long, so its cross-section describes it completely. The depth $z$ is measured downward from the flat top surface, and $x$ is measured from the mid-plane, whose trace is called the axis. The trench is mirror-symmetric, has full width $w(z)$ and half-width $h(z)=w(z)/2$ for $0\le z\le H$, and ends on a flat floor at $z=H$. The initial solid $K$ consists of the side walls, $|x|\ge h(z)$ for $0\le z\le H$, and the floor, $z\ge H$. The half-space $z<0$ is the reactor. A prime denotes a derivative with respect to depth.

The width is twice continuously differentiable and takes its least value $w_n>0$ at a single depth $z_n$, the neck:
\begin{equation}\label{eq:neck}
w(z)>w_n\quad\text{for } z\ne z_n,\qquad \frac{w_n}{2}\le z_n<H-\frac{w_n}{2}.
\end{equation}
The trench is thus wider below the neck than at the neck, and this is the meaning of ``bowed'' here. Because the minimum is interior, $w'(z_n)=0$.

\paragraph{What ``perfectly conformal'' has to mean.}
Three premises fix the growth.
\begin{enumerate}
\item Every cycle saturates every surface that is connected to the reactor through gas, however narrow the path. It adds the same thickness $g$, from the first cycle on, to substrate and film alike.
\item The film is a continuum and grows isotropically: an advance by $\delta$ turns into solid every point of the connected gas that lies within a distance $\delta$ of the present solid. Within one cycle the advance runs continuously from $0$ to $g$.
\item Solid does not move or deform once it has formed, and a region of gas that is cut off from the reactor receives no further growth.
\end{enumerate}
The accumulated advance is written $t$, so that $t=Ng$ after $N$ complete cycles.

\paragraph{Why many thin layers make one thick one.}
Each layer grows on the surface left by the previous one, so it has to be shown that the film can be described from the original wall. Let $d(p)$ be the distance of a point $p$ from $K$, and define
\begin{equation}\label{eq:Kt}
K_t=\{p:\ d(p)\le t\}.
\end{equation}
A point within $\delta$ of $K_t$ has $d\le t+\delta$ by the triangle inequality. Conversely, let $t<d(p)\le t+\delta$, and draw the straight segment from $p$ to its nearest point in $K$. The point of this segment at distance $t$ from $K$ belongs to $K_t$ and lies within $\delta$ of $p$. An advance by $\delta$ therefore turns $K_t$ into $K_{t+\delta}$. By induction the solid is $K_t$ for as long as all the gas stays connected to the reactor.

Equation~\eqref{eq:Kt} gives a test that is used in each of the following steps: a point is still gas if and only if the closed disc of radius $t$ centred on it contains no point of $K$.

\paragraph{Why the step coverage is unity.}
Define the film thickness at a point of the growth front as the distance of that point from $K$. Define the step coverage as the ratio of the thickness inside the trench to the thickness on the flat top. Since $d$ is continuous, every point of the front has $d=t$. The step coverage is therefore $1$ at every depth, up to and including the moment at which the trench seals.

\paragraph{Where and when the trench seals.}
Each horizontal slice of the original gas is the whole line or an interval centred on the axis. A disc that is free of solid therefore stays free when it is slid horizontally toward the axis. Every gas point is thus joined to the axis through gas, and the connection to the reactor can be decided on the axis alone.

The distance from the axis point $(0,z)$ to any point $(x,\zeta)$ of the side walls obeys
\begin{equation}\label{eq:axis}
\sqrt{x^2+(z-\zeta)^2}\ \ge\ h(\zeta)\ \ge\ \frac{w_n}{2}.
\end{equation}
By \eqref{eq:neck}, equality throughout requires $\zeta=z=z_n$, and it is attained there at $|x|=w_n/2$. The distance to the floor is $H-z$. For $t<w_n/2$ the axis is consequently open from the reactor down to $z=H-t$, and all the gas is connected. At
\begin{equation}\label{eq:tc}
t_c=\frac{w_n}{2}
\end{equation}
the axis point at the neck becomes solid, and with it the whole line $z=z_n$. The factor $2$ counts the two walls, each of which covers half of the gap. The neck seals after $w_n/(2g)$ cycles of growth, that is, during the cycle with the number
\begin{equation}\label{eq:Nc}
N_c=\left\lceil\frac{w_n}{2g}\right\rceil ,
\end{equation}
where the brackets denote the least integer not smaller than their argument. No assumption about the slope of the walls has entered this result.

\paragraph{Why a void must remain, and where it ends.}
At $t=t_c$ the inequality \eqref{eq:axis} is strict for every axis point other than the neck. The film on the floor has by then risen to the depth $z_f=H-t_c$. The axis is therefore still gas on the interval
\begin{equation}\label{eq:ends}
z_n<z<z_f,\qquad \ell=z_f-z_n=H-z_n-\frac{w_n}{2},
\end{equation}
whose length $\ell$ is positive by \eqref{eq:neck}. All gas below the neck is joined horizontally to this interval and so forms one cavity. By the third premise the cavity keeps its shape during all later cycles. That shape is fixed by $K$ and $t_c$, neither of which contains $g$. A smaller growth per cycle raises the number of cycles needed and leaves the void unchanged.

\paragraph{Why the local width is not simply $w-2t$.}
The thickness $t$ is measured along the normal to the wall, whereas the width is measured horizontally. Take $t\le t_c$ and $z_n\le z<H-t$, so that the disc about $(x,z)$ lies between the top surface and the floor. At the depth $z+u$ the disc reaches out to $|x|+\sqrt{t^2-u^2}$. It is free of solid when this is less than $h(z+u)$ for all $|u|\le t$. The gas at depth $z$ is therefore the interval $|x|<a_t(z)$, with
\begin{equation}\label{eq:min}
a_t(z)=\min_{|u|\le t}\left[h(z+u)-\sqrt{t^2-u^2}\right].
\end{equation}
The width and the cross-sectional area of the sealed void are
\begin{equation}\label{eq:def}
v(z)=2a_{t_c}(z),\qquad A=\int_{z_n}^{z_f}v(z)\,dz .
\end{equation}
The area $A$ is also the void volume per unit length of trench. Equation~\eqref{eq:min} shows that the width at one depth depends on the wall over a range of depths $\pm t$ around it.

\paragraph{What ``gently sloping'' has to mean.}
Let $s$ be the largest value of $|h'|=|w'|/2$, the slope of one wall against the vertical. Choosing $u=0$ in \eqref{eq:min} gives the upper bound $a_t\le h(z)-t$. For a lower bound, use $h(z+u)\ge h(z)-s|u|$ together with the Cauchy--Schwarz inequality,
\begin{equation}\label{eq:cs}
s|u|+\sqrt{t^2-u^2}\le\sqrt{1+s^2}\,\sqrt{u^2+(t^2-u^2)}=t\sqrt{1+s^2}.
\end{equation}
This gives $a_t\ge h(z)-t\sqrt{1+s^2}$. Doubling both bounds and putting $2t_c=w_n$ yields
\begin{equation}\label{eq:vbound}
w(z)-w_n-\eta\ \le\ v(z)\ \le\ w(z)-w_n ,
\end{equation}
where
\begin{equation}\label{eq:eta}
\eta=w_n\left(\sqrt{1+s^2}-1\right)\le\frac{w_n s^2}{2}.
\end{equation}
Integration over the interval \eqref{eq:ends} gives $A_0-\ell\eta\le A\le A_0$, with $A_0$ the integral of $w-w_n$. The result for gently sloping walls is thus
\begin{equation}\label{eq:main}
v(z)\simeq w(z)-w_n,\qquad
A\simeq A_0=\int_{z_n}^{H-w_n/2}\left[w(z)-w_n\right]dz .
\end{equation}
Both expressions are upper bounds. The width is too large by at most $\eta$, and the area by at most $\ell\eta$. A sufficient meaning of ``gently sloping'' is therefore that $\eta$ be small compared with the mean excess width $A_0/\ell$. The integral stops at $H-w_n/2$ because the floor is coated too.

Equation~\eqref{eq:main} also shows why unit step coverage does not prevent the void. In this approximation the film subtracts the same amount from the width at every depth, so it preserves differences of width. When the neck has lost all of $w_n$, the wider part has lost $w_n$ as well and keeps the remainder.

\paragraph{Which wall point shapes which point of the void.}
The derivative of the bracket in \eqref{eq:min} with respect to $u$ tends to $-\infty$ at $u=-t$ and to $+\infty$ at $u=t$. The minimum is therefore interior. With $\zeta=z+u$ it satisfies
\begin{equation}\label{eq:stat}
h'(\zeta)+\frac{u}{\sqrt{t^2-u^2}}=0 .
\end{equation}
Introduce the wall angle by $\tan\theta=h'(\zeta)$ with $|\theta|<\pi/2$, so that $\theta$ is positive where the trench widens downward. Then \eqref{eq:stat} gives $u=-t\sin\theta$ and $\sqrt{t^2-u^2}=t\cos\theta$. The wall point at depth $\zeta$ is carried to the point with half-width $X$ and depth $Z$ given by
\begin{equation}\label{eq:par}
X=h(\zeta)-t\cos\theta,\qquad Z=\zeta+t\sin\theta .
\end{equation}
This is a displacement by $t$ along the normal into the gas. Define the signed curvature of the wall as
\begin{equation}\label{eq:kappa}
\kappa=\frac{h''}{(1+h'^2)^{3/2}}=\theta'\cos\theta ,
\end{equation}
which is positive where the solid bulges into the gas. Differentiating \eqref{eq:par} gives
\begin{equation}\label{eq:dpar}
\frac{dZ}{d\zeta}=1+t\kappa,\qquad
\frac{dX}{d\zeta}=(1+t\kappa)\tan\theta .
\end{equation}

From here on, add the premise that $1+t_c\kappa>0$ along the whole wall. It says that each hollow part of the wall has a radius of curvature larger than $t_c$. Then $Z$ increases strictly with $\zeta$, so each depth has a single stationary point, which must be the minimum. The curve \eqref{eq:par} with $t=t_c$ is then the side boundary of the void. Where the wall is vertical, $\theta=0$ gives $Z=\zeta$ and $v=w-w_n$ without correction. If the widest section of the trench, of width $w_{\max}$, lies between $z_n$ and $z_f$, the greatest width of the void is therefore $w_{\max}-w_n$.

\paragraph{The shape of the tip.}
By \eqref{eq:dpar} the boundary of the void has $dX/dZ=\tan\theta=h'(\zeta)$, and hence $d^2X/dZ^2=h''/(1+t_c\kappa)$. At the neck $X=0$ and $\theta=0$, and $h''$ equals the neck curvature $\kappa_n$, taken here to be positive. Taylor expansion of $v=2X$ and of $w=2h$ to second order gives
\begin{equation}\label{eq:tip}
v\simeq\frac{\kappa_n(z-z_n)^2}{1+t_c\kappa_n},\qquad
w-w_n\simeq\kappa_n(z-z_n)^2 .
\end{equation}
The void ends upward in a cusp with zero opening angle. At the tip the ratio of $v$ to $w-w_n$ tends to $1/(1+t_c\kappa_n)$. A small slope bounds the absolute error of the width through \eqref{eq:vbound}; a small relative error at the tip requires $t_c\kappa_n\ll1$ in addition.

\paragraph{The area for walls of finite slope.}
The side boundary meets the film on the floor at the parameter value $\zeta_f$ that solves
\begin{equation}\label{eq:zf}
\zeta_f+t_c\sin\theta(\zeta_f)=H-t_c .
\end{equation}
There is one such value between $z_n$ and $H$, because $Z$ is increasing, $Z(z_n)=z_n<z_f$ and $Z(H)>H-t_c$. Changing the variable in \eqref{eq:def} gives $A=\int 2XZ'\,d\zeta$, taken from $z_n$ to $\zeta_f$. By \eqref{eq:par} the integrand contains
\begin{equation}\label{eq:XZ}
XZ'=h-t\cos\theta+t\,h\,(\sin\theta)'-t^2\theta'\cos^2\theta .
\end{equation}
In the third term write $h(\sin\theta)'=(h\sin\theta)'-\sin^2\theta/\cos\theta$, which uses $h'=\tan\theta$. Combine the last piece with the second term through $\cos\theta+\sin^2\theta/\cos\theta=1/\cos\theta$. In the fourth term use $2\theta'\cos^2\theta=(\theta+\sin\theta\cos\theta)'$. Then
\begin{equation}\label{eq:total}
2XZ'=w-\frac{2t}{\cos\theta}+\left[t\,w\sin\theta-t^2(\theta+\sin\theta\cos\theta)\right]' .
\end{equation}
The square bracket vanishes at the neck, where $\theta=0$. With $t=w_n/2$, and with $w_f$ and $\theta_f$ the width and wall angle at $\zeta_f$, the area is
\begin{equation}\label{eq:full}
\begin{split}
A={}&\int_{z_n}^{\zeta_f}\left(w-\frac{w_n}{\cos\theta}\right)d\zeta+\frac{w_n w_f}{2}\sin\theta_f\\
&-\frac{w_n^2}{4}\left(\theta_f+\sin\theta_f\cos\theta_f\right).
\end{split}
\end{equation}
Since $d\zeta/\cos\theta$ is the element of arc length, the integral in \eqref{eq:full} is the area of the trench between $z_n$ and $\zeta_f$ less $w_n$ times the arc length of one wall between these depths. Setting $\theta=0$ throughout gives $\zeta_f=z_f$ and returns \eqref{eq:main}.

\paragraph{The first correction in the slope.}
Write $h=w_n/2+\epsilon f(z)$ with a fixed shape $f$, and let $\epsilon\to0$ at fixed $w_n$. Then $h'$ and $h''$ are of order $\epsilon$, and the minimising shift is $u=-t\,h'(z)+O(\epsilon^2)$. Expanding the bracket in \eqref{eq:min} for such $u$ gives
\begin{equation}\label{eq:exp}
a_t=h-t+h'u+\frac{u^2}{2t}+O(\epsilon^3)=h-t-\frac{t}{2}h'^2+O(\epsilon^3),
\end{equation}
because the omitted term $h''u^2/2$ is of third order. Doubling at $t=t_c$ and integrating gives
\begin{equation}\label{eq:corr}
A=A_0-\Delta A+O(\epsilon^3),\qquad
\Delta A=\frac{w_n}{8}\int_{z_n}^{z_f}w'^2\,dz .
\end{equation}
The area $A_0$ is of first order in the bow and $\Delta A$ is of second order. The correction reduces the void for either sign of the slope.

\paragraph{What is left after a recess.}
To form a buried line, let an ideal etch remove all of the fill above a depth $z_r$ and none below it. If $z_n<z_r<z_f$, the etch opens the void as a slot of width $v(z_r)$. A line without a void would have the cross-section $A_s=\int_{z_r}^{H}w\,dz$. Subtracting the part of the void below $z_r$, with the width \eqref{eq:main}, leaves the metal cross-section
\begin{equation}\label{eq:metal}
A_m\simeq w_n(H-z_r)+\int_{z_f}^{H}\left[w(z)-w_n\right]dz .
\end{equation}
By \eqref{eq:vbound} this value is too small by at most $(z_f-z_r)\eta$. In this approximation the bow above $z_f$ adds no metal, since each wall carries a film of thickness $w_n/2$ whatever the local width. For a current along the trench and a uniform resistivity $\rho$, the resistance per unit length is $\rho/A_m$. At equal resistivity it exceeds that of the line without a void by the factor $A_s/A_m$.

\paragraph{Numbers for a TiN buried wordline.}
Consider a model of a buried-wordline trench that is filled with TiN according to the three growth premises. The initial solid $K$ includes any lining already on the walls. The assumed profile is
\begin{equation}\label{eq:prof}
w(z)=w_n+b\sin^2\!\left[k(z-z_n)\right],\qquad k=\frac{\pi}{L}.
\end{equation}
The assumed dimensions are $w_n=16$~nm, $b=6$~nm, $L=160$~nm, $z_n=20$~nm and $H=140$~nm. The growth per cycle is assumed to be $g=0.03$~nm and the recess depth $z_r=70$~nm. All values that follow belong to this model. Since $z_n$ and $H-z_n$ are both smaller than $L$, the neck is the single minimum of the width, and the dimensions satisfy \eqref{eq:neck}.

The neck seals at $t_c=8$~nm. The ratio $w_n/(2g)$ is 266.7, so sealing occurs during cycle $N_c=267$, with a step coverage of 100 percent. The void extends from the neck to $z_f=132$~nm and has the length $\ell=112$~nm.

The profile has $h'=(bk/2)\sin[2k(z-z_n)]$ and $h''=bk^2\cos[2k(z-z_n)]$. The largest slope is therefore $s=bk/2=0.0589$, and \eqref{eq:eta} gives $\eta=0.0277$~nm. The curvature obeys $t_c|\kappa|\le t_c\kappa_n=t_cbk^2=0.0185$, so the premise $1+t_c\kappa>0$ holds. The width ratio at the tip is 0.982. The void is widest at $z=z_n+L/2=100$~nm, where its width is $b=6$~nm.

With the abbreviation
\begin{equation}\label{eq:G}
G(\xi)=\int_0^{\xi}\sin^2(ku)\,du=\frac{\xi}{2}-\frac{\sin 2k\xi}{4k},
\end{equation}
equations \eqref{eq:main} and \eqref{eq:corr} become
\begin{equation}\label{eq:num}
A_0=b\,G(\ell),\qquad
\Delta A=\frac{w_nb^2k^2}{8}\left(\frac{\ell}{2}-\frac{\sin 4k\ell}{8k}\right).
\end{equation}
Their values are $A_0=408.7$~nm$^2$ and $\Delta A=1.45$~nm$^2$. For comparison, the root of \eqref{eq:zf} is $\zeta_f=132.45$~nm, and the finite-slope formula \eqref{eq:full} gives $A=407.2$~nm$^2$. The difference $A_0-A=1.45$~nm$^2$ is 0.36 percent of $A$ and lies within the bound $\ell\eta=3.11$~nm$^2$. Carrying the integral in \eqref{eq:main} down to the original floor would add $b[G(H-z_n)-G(\ell)]=27.7$~nm$^2$, a larger error than that due to the slope. The whole trench has the cross-section $w_nH+b[G(H-z_n)+G(z_n)]=2682$~nm$^2$, of which the void takes 15.2 percent.

The recess opens the void as a slot of width $v(z_r)\simeq4.1$~nm. Equation~\eqref{eq:metal} gives $A_m\simeq1148$~nm$^2$, against $A_s=1477$~nm$^2$ for a line without a void. The perfectly conformal fill thus leaves a wordline whose resistance per unit length is higher by the factor 1.29.